# Single-Precision Rounding Noise in Total Energies, Force Constants and Vacancy Energies: verification in Python

```python
"""Single-precision rounding noise in total energies of a model crystal.

Result under test: a total energy E = sum_i (e_ref + eps_i) in single
precision has noise that grows with atom number N. In a 4000-atom cell it
ruins force constants taken from second differences of E at a small step
unless e_ref is removed before rounding AND the sum is kept in double
precision. A vacancy energy is ruined when neither is done, and saved here
by either one.

Symbols: q(x) = spacing of single-precision numbers near x; D, ALPHA, R0 =
Morse depth, inverse width, bond length; h = finite-difference step;
K = on-site force constant; E_f = vacancy energy. Hartree atomic units.
Policies: raw = e_ref kept, ref = e_ref removed before rounding;
single / double = precision in which site energies are summed.
"""
import numpy as np
from scipy.constants import physical_constants

F32 = np.float32
HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
E_REF, D, ALPHA, R0 = -150.0, 0.01, 0.5, 6.0
SIGMA_DISP, STEP, SAMPLES = 0.1, 0.02, 200
POLICIES = ["raw/single", "raw/double", "ref/single", "ref/double"]
rng = np.random.default_rng(7)


def q(x):
    """Spacing of single-precision numbers at |x|."""
    return np.spacing(np.abs(x).astype(F32) if isinstance(x, np.ndarray)
                      else F32(abs(x))).astype(float)


def rms(x):
    return np.sqrt(np.mean(np.square(x), axis=0))


class Crystal:
    """Periodic fcc cell with n*n*n cubes and 12 fixed bonds per atom."""

    def __init__(self, n):
        grid = np.indices((2 * n,) * 3).reshape(3, -1).T
        sites = grid[grid.sum(axis=1) % 2 == 0]
        index = -np.ones((2 * n,) * 3, dtype=int)
        index[tuple(sites.T)] = np.arange(len(sites))
        steps = np.array([(a, b, c) for a in (-1, 0, 1) for b in (-1, 0, 1)
                          for c in (-1, 0, 1) if abs(a) + abs(b) + abs(c) == 2])
        target = (sites[:, None, :] + steps) % (2 * n)
        self.nbr = index[target[..., 0], target[..., 1], target[..., 2]]
        self.bonds = steps * R0 / np.sqrt(2)
        self.N = len(sites)

    def snapshot(self):
        return rng.normal(0, SIGMA_DISP, (self.N, 3))

    def bond_energies(self, disp):
        d = self.bonds + disp[self.nbr] - disp[:, None, :]
        x = np.exp(-ALPHA * (np.sqrt((d * d).sum(axis=2)) - R0))
        return D * (x * x - 2 * x)

    def binding(self, disp):
        return 0.5 * self.bond_energies(disp).sum(axis=1)

    def force_x(self, disp, i):
        d = self.bonds + disp[self.nbr[i]] - disp[i]
        r = np.sqrt((d * d).sum(axis=1))
        x = np.exp(-ALPHA * (r - R0))
        return np.sum(2 * D * ALPHA * x * (1 - x) * d[:, 0] / r)


def sequential_single(values32):
    return float(np.cumsum(values32, dtype=F32)[-1])


def totals(binding):
    """Total energy under the four policies, then in full double precision."""
    raw, ref = (E_REF + binding).astype(F32), binding.astype(F32)
    return np.array([sequential_single(raw), raw.sum(dtype=float),
                     sequential_single(ref), ref.sum(dtype=float),
                     binding.sum()])


def shifted(disp, i, step):
    moved = disp.copy()
    moved[i, 0] += step
    return moved


def force_constant(cell, disp, i, h):
    """K of atom i from the second difference of E, one value per policy."""
    return (totals(cell.binding(shifted(disp, i, h)))
            - 2 * totals(cell.binding(disp))
            + totals(cell.binding(shifted(disp, i, -h)))) / h**2


def vacancy_energy(cell, disp, i):
    """E(N-1) - (N-1)/N E(N) for removal of atom i, one value per policy."""
    phi = cell.bond_energies(disp)
    site = 0.5 * phi.sum(axis=1)
    left = site.copy()
    left[cell.nbr[i]] -= 0.5 * phi[i]
    return totals(np.delete(left, i)) - (cell.N - 1) / cell.N * totals(site)


# ---- perfect crystal: closed forms against direct sums
K_EXACT, EF_EXACT = 8 * D * ALPHA**2, 6 * D
small = Crystal(4)
rest = np.zeros((small.N, 3))
assert np.allclose(small.binding(rest), -6 * D, rtol=1e-12)
k_perfect = force_constant(small, rest, 0, STEP)[4]
ef_perfect = vacancy_energy(small, rest, 0)[4]
assert abs(k_perfect / K_EXACT - 1) < 1e-3      # anharmonic part at this step
assert abs(ef_perfect / EF_EXACT - 1) < 1e-9
e_raw, e_low = E_REF - 6 * D, -6 * D
q_raw, q_low = q(e_raw), q(e_low)
signal = K_EXACT * STEP**2
print(f"Reference {E_REF} Ha, D {D} Ha, alpha {ALPHA} /bohr, bond {R0} bohr")
print(f"Disorder {SIGMA_DISP} bohr, step h {STEP} bohr, samples {SAMPLES}")
print(f"Site energy: raw {e_raw:.2f} Ha, referenced {e_low:.2f} Ha")
print(f"Grid q: raw {q_raw:.3e} Ha, referenced {q_low:.3e} Ha")
print(f"K formula {K_EXACT:.5f}, direct {k_perfect:.5f} Ha/bohr^2")
print(f"E_f formula {EF_EXACT:.5f}, direct {ef_perfect:.5f} Ha"
      f" = {ef_perfect * HARTREE_MEV:.0f} meV")
print(f"Phonon signal K h^2 = {signal:.2e} Ha")

# ---- noise of the total energy against atom number
print("Total-energy error in Ha (rms measured / predicted):")
walk = {}
for n in (4, 6, 8, 10):
    cell = Crystal(n)
    N = cell.N
    errors = []
    for _ in range(SAMPLES):
        site = cell.binding(cell.snapshot())
        t = totals(site)
        errors.append([t[1] - (E_REF + site).sum(),
                       t[2] - t[3], t[3] - t[4]])
    measured = rms(np.array(errors))
    k = np.arange(1, N + 1)
    predicted = np.array([np.sqrt(N / 12) * q_raw,
                          np.sqrt(np.sum(q(k * site.mean())**2) / 12),
                          np.sqrt(N / 12) * q_low])
    assert np.all(np.abs(measured / predicted - 1) < 0.25)  # 200 samples
    walk[N] = measured[1]
    # rounding of the stored total, over prefixes that share its grid
    prefix = np.cumsum(E_REF + site)
    window = prefix[q(prefix) == q(prefix[-1])]
    stored = rms(window.astype(F32).astype(float) - window)
    floor = q(prefix[-1]) / np.sqrt(12)
    assert abs(stored / floor - 1) < 0.2
    # identical atoms: additions on the same grid all drop the same residue
    e32 = float(F32(e_raw))
    drift = sequential_single(np.full(N, e32, dtype=F32)) - N * e32
    grids = q(k * e32)
    drift_law = np.sum(np.round(e32 / grids) * grids - e32)
    assert abs(drift - drift_law) < 2 * grids[-1]   # grid-crossing terms
    print(f"N={N}: stored raw total {stored:.2e} / {floor:.2e}")
    print(f"  raw/single drift, perfect crystal {drift:.3f} / {drift_law:.3f}")
    for name, a, b in zip(["raw/double", "ref/single sum", "ref/double"],
                          measured, predicted):
        print(f"  {name} {a:.2e} / {b:.2e}")
exponent = np.log(walk[4000] / walk[256]) / np.log(4000 / 256)
assert abs(exponent - 1.5) < 0.15
print(f"Growth exponent of ref/single sum: {exponent:.2f}")

# ---- force constants and vacancy energies under the four policies
k_law = np.sqrt(13 * 6 / 12) * np.array([q_raw, q_low]) / STEP**2
ef_law = np.sqrt(25 / 12) * np.array([q_raw, q_low])
print(f"Predicted K noise, double sums: raw {k_law[0]:.2e},"
      f" ref {k_law[1]:.2e} Ha/bohr^2")
print(f"Predicted E_f noise, double sums: raw {ef_law[0]:.2e},"
      f" ref {ef_law[1]:.2e} Ha")
for n in (4, 10):
    cell = Crystal(n)
    K, EF, forces = [], [], []
    for _ in range(SAMPLES):      # a fresh snapshot keeps samples independent
        disp, i = cell.snapshot(), rng.integers(cell.N)
        K.append(force_constant(cell, disp, i, STEP))
        EF.append(vacancy_energy(cell, disp, i))
        forces.append([cell.force_x(shifted(disp, i, s), i)
                       for s in (STEP, -STEP)])
    K, EF, forces = np.array(K), np.array(EF), np.array(forces)
    k_err, ef_err = K[:, :4] - K[:, 4:], EF[:, :4] - EF[:, 4:]
    k_rms, ef_rms = rms(k_err), rms(ef_err)
    print(f"N={cell.N}: mean K {K[:, 4].mean():.5f} Ha/bohr^2,"
          f" mean E_f {EF[:, 4].mean():.5f} Ha")
    for p, name in enumerate(POLICIES):
        print(f"  {name}: K err {k_rms[p]:.2e} Ha/bohr^2,"
              f" K<=0 in {100 * np.mean(K[:, p] <= 0):.0f}%,"
              f" E_f err {ef_rms[p]:.2e} Ha")
    assert 0.5 < k_rms[1] / k_law[0] < 2      # 4 of 13 sites shift far less than q
    assert abs(k_rms[3] / k_law[1] - 1) < 0.3
    assert 0.5 < ef_rms[1] / ef_law[0] < 2
    assert abs(ef_rms[3] / ef_law[1] - 1) < 0.3

# the last cell has 4000 atoms
assert np.all(np.abs(k_err[:, 0]) > 0.9 * K[:, 4])
assert k_rms[1] > K_EXACT and k_rms[2] > 0.5 * K_EXACT
assert k_rms[3] < 0.01 * K_EXACT
assert ef_rms[0] > 0.5 * EF_EXACT
assert np.all(ef_rms[1:] < 0.01 * EF_EXACT)
print(f"E_f err at N=4000 in meV: raw/single {ef_rms[0] * HARTREE_MEV:.0f},"
      f" raw/double {ef_rms[1] * HARTREE_MEV:.2f}")

# ---- the same force constants from single-precision forces
k_force = (forces[:, 1] - forces[:, 0]) / (2 * STEP)
forces32 = forces.astype(F32).astype(float)
k_force32 = (forces32[:, 1] - forces32[:, 0]) / (2 * STEP)
force_noise = rms(k_force32 - k_force)
print(f"K err from single-precision forces {force_noise:.1e} Ha/bohr^2")
assert np.max(np.abs(k_force / K[:, 4] - 1)) < 2e-3
assert force_noise < 1e-5 * K_EXACT

# ---- atom number at which the grid of a single-precision total = signal
for label, s in (("K h^2", signal), ("E_f", EF_EXACT)):
    crossing = [2**23 * s / abs(e) for e in (e_raw, e_low)]
    for count, e in zip(crossing, (e_raw, e_low)):
        assert 0.49 * s < q(count * e) < 1.01 * s
    print(f"Crossover N for {label}: raw {crossing[0]:.3g},"
          f" referenced {crossing[1]:.3g}")

# ---- a larger step as a partial cure for raw energies summed in double
# At these parameters the truncation error is this small only for a move along
# a cube axis; along <110> or <111> the same step gives about 1%. It also depends
# on ALPHA * R0, here 3: at 4.2 the cube-axis error is about 1% too.
h_big = np.sqrt(np.sqrt(13 * 6 / 12) * q_raw / (0.01 * K_EXACT))
K_big = np.array([force_constant(small, small.snapshot(),
                                 rng.integers(small.N), h_big)
                  for _ in range(SAMPLES)])
noise_big = rms(K_big[:, 1] - K_big[:, 4]) / K_EXACT
truncation = force_constant(small, rest, 0, h_big)[4] / K_EXACT - 1
print(f"raw/double, 1% noise needs h = {h_big:.3f} bohr:"
      f" measured {100 * noise_big:.2f}%")
print(f"  truncation error at that step, cube-axis move only: {100 * truncation:.2f}%")
assert abs(noise_big / 0.01 - 1) < 0.35
print("all assertions hold")
```

Running it gives:

```
Reference -150.0 Ha, D 0.01 Ha, alpha 0.5 /bohr, bond 6.0 bohr
Disorder 0.1 bohr, step h 0.02 bohr, samples 200
Site energy: raw -150.06 Ha, referenced -0.06 Ha
Grid q: raw 1.526e-05 Ha, referenced 3.725e-09 Ha
K formula 0.02000, direct 0.02000 Ha/bohr^2
E_f formula 0.06000, direct 0.06000 Ha = 1633 meV
Phonon signal K h^2 = 8.00e-06 Ha
Total-energy error in Ha (rms measured / predicted):
N=256: stored raw total 1.12e-03 / 1.13e-03
  raw/single drift, perfect crystal 0.012 / 0.014
  raw/double 6.41e-05 / 7.05e-05
  ref/single sum 3.29e-06 / 3.27e-06
  ref/double 1.64e-08 / 1.72e-08
N=864: stored raw total 2.25e-03 / 2.26e-03
  raw/single drift, perfect crystal -0.803 / -0.804
  raw/double 1.37e-04 / 1.29e-04
  ref/single sum 2.16e-05 / 2.21e-05
  ref/double 3.16e-08 / 3.16e-08
N=2048: stored raw total 8.95e-03 / 9.02e-03
  raw/single drift, perfect crystal -3.750 / -3.767
  raw/double 1.88e-04 / 1.99e-04
  ref/single sum 7.30e-05 / 7.40e-05
  ref/double 5.18e-08 / 4.87e-08
N=4000: stored raw total 1.80e-02 / 1.80e-02
  raw/single drift, perfect crystal -8.635 / -8.652
  raw/double 2.78e-04 / 2.79e-04
  ref/single sum 1.90e-04 / 2.05e-04
  ref/double 7.11e-08 / 6.80e-08
Growth exponent of ref/single sum: 1.48
Predicted K noise, double sums: raw 9.73e-02, ref 2.37e-05 Ha/bohr^2
Predicted E_f noise, double sums: raw 2.20e-05, ref 5.38e-09 Ha
N=256: mean K 0.02022 Ha/bohr^2, mean E_f 0.05969 Ha
  raw/single: K err 1.20e+00 Ha/bohr^2, K<=0 in 100%, E_f err 4.77e-03 Ha
  raw/double: K err 7.61e-02 Ha/bohr^2, K<=0 in 46%, E_f err 2.08e-05 Ha
  ref/single: K err 4.63e-03 Ha/bohr^2, K<=0 in 0%, E_f err 1.24e-06 Ha
  ref/double: K err 2.39e-05 Ha/bohr^2, K<=0 in 0%, E_f err 5.34e-09 Ha
N=4000: mean K 0.02009 Ha/bohr^2, mean E_f 0.05968 Ha
  raw/single: K err 2.01e-02 Ha/bohr^2, K<=0 in 100%, E_f err 4.75e-02 Ha
  raw/double: K err 7.93e-02 Ha/bohr^2, K<=0 in 52%, E_f err 2.44e-05 Ha
  ref/single: K err 6.80e-02 Ha/bohr^2, K<=0 in 50%, E_f err 2.07e-05 Ha
  ref/double: K err 2.46e-05 Ha/bohr^2, K<=0 in 0%, E_f err 5.53e-09 Ha
E_f err at N=4000 in meV: raw/single 1294, raw/double 0.66
K err from single-precision forces 2.2e-09 Ha/bohr^2
Crossover N for K h^2: raw 0.447, referenced 1.12e+03
Crossover N for E_f: raw 3.35e+03, referenced 8.39e+06
raw/double, 1% noise needs h = 0.441 bohr: measured 0.94%
  truncation error at that step, cube-axis move only: 0.13%
all assertions hold
```
